# Quarter-point sampling of an s-like defect band in a cubic supercell

## Problem

A point defect is placed in a simple cubic supercell of side \(L\) and repeated periodically. Its localized state, which would be a single level for an isolated defect, becomes a band through overlap with its images. Assume that the band is non-degenerate and separate from all others, and ignore spin-orbit coupling. Write it as

\[
E(\mathbf k)=\sum_{\mathbf R}t(\mathbf R)\,e^{i\mathbf k\cdot\mathbf R},\qquad \mathbf R=L(n_1,n_2,n_3),
\]

where \(t(\mathbf R)\) is the Hamiltonian matrix element between orthonormal Wannier functions in cells separated by \(\mathbf R\). "s-like" means that \(t\) is the same for all vectors related by permuting the \(n_i\) or changing their signs. Such a set is called a shell and is labelled by one member, for example (110). Fractional wavevectors are in units of \(2\pi/L\).

(a) Show that at fractional wavevector (1/4,1/4,1/4), called \(\mathbf k_B\) below, the shells (100), (110) and (111) contribute nothing to \(E\).

(b) Which shells survive at \(\mathbf k_B\), and with what weight?

(c) Find all wavevectors at which the first three shells cancel for arbitrary values of their hoppings.

(d) Let the defect be a neutral short-range trap below a parabolic conduction band of mass \(m\), with a bound state decaying as \(e^{-\kappa_0r}/r\). To leading order for \(\kappa_0L\gg1\), how far are the level at \(\mathbf k_B\) and the band mean from the isolated level?

(e) Evaluate the errors at \(\Gamma\) and at \(\mathbf k_B\) for an electron trap in SiO₂: depth 1.5 eV, mass 0.5 electron masses, \(L=10\) Å.

## Hints

1. Sum over the signs of each \(n_i\) first. The exponentials become cosines.
2. For (c), consider the cubic polynomial whose roots are the three cosines.
3. For (d), build a Bloch sum of isolated tails. Near each trap, the ratio of the constant term to the \(1/r\) term must equal that of the isolated state.
4. The average of \(E(\mathbf k)\) over the Brillouin zone is \(t(\mathbf 0)\). It need not equal the isolated level, so keep second-order terms when you compute it.

## Solution

### (a) The three shells

Let \(c_i=\cos(k_iL)\). The shell (100) has six members in three pairs \(\pm\mathbf R\). Each pair gives \(e^{ik_iL}+e^{-ik_iL}=2c_i\). In the shell (110), the four sign choices for one pair of axes give \((2c_x)(2c_y)\), and there are three such pairs of axes. In (111) all eight sign choices combine into \((2c_x)(2c_y)(2c_z)\). With hoppings \(t_1,t_2,t_3\),

\[
\begin{aligned}
E_{100}&=2t_1(c_x+c_y+c_z),\\
E_{110}&=4t_2(c_xc_y+c_yc_z+c_zc_x),\\
E_{111}&=8t_3\,c_xc_yc_z .
\end{aligned}
\]

At \(\mathbf k_B\), \(k_iL=2\pi/4=\pi/2\), so every \(c_i=0\) and each line vanishes separately. No relation between \(t_1,t_2,t_3\) is needed. At \(\Gamma\) every \(c_i=1\), and the same shells add up to \(6t_1+12t_2+8t_3\).

The eight points \((\pm\tfrac14,\pm\tfrac14,\pm\tfrac14)\) have the same energy in an s-like band, because changing the sign of a \(k_i\) leaves its cosine unchanged. One of them therefore represents the whole set.

### (b) What survives

For a general shell, summing over signs replaces each exponential by \(\cos(n_ik_iL)\), which is \(\cos(n_i\pi/2)\) at \(\mathbf k_B\). This is zero for odd \(n_i\) and \((-1)^{n_i/2}\) for even \(n_i\). A shell survives only if all three indices are even. Its weight is then its number of members times \((-1)^{(n_1+n_2+n_3)/2}\). Hence

\[
E(\mathbf k_B)=t(\mathbf 0)-6t(200)+12t(220)-8t(222)+\dots
\]

The fourth shell, (200), is the first survivor. The next two, (210) and (211), also cancel.

### (c) Uniqueness

If the cancellation is to hold for arbitrary \(t_1,t_2,t_3\), the three symmetric sums in (a) must vanish separately. But they are the coefficients of

\[
\begin{aligned}
(x-c_x)(x-c_y)(x-c_z)={}&x^3-(c_x+c_y+c_z)x^2\\
&+(c_xc_y+c_yc_z+c_zc_x)x-c_xc_yc_z .
\end{aligned}
\]

The polynomial reduces to \(x^3\), whose only root is zero, so \(c_x=c_y=c_z=0\). Up to reciprocal-lattice vectors, the solutions are the eight points \((\pm\tfrac14,\pm\tfrac14,\pm\tfrac14)\) and no others.

### (d) A solvable trap

Use atomic units, so that a state of decay constant \(\kappa\) has energy \(E=-\kappa^2/2m\) relative to the conduction-band edge. Away from the traps the wavefunction obeys \((\nabla^2-\kappa^2)\psi=0\). The Bloch sum

\[
\psi(\mathbf r)=\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}\,\frac{e^{-\kappa|\mathbf r-\mathbf R|}}{|\mathbf r-\mathbf R|}
\]

satisfies this equation. Near the trap at the origin, the term \(\mathbf R=0\) is \(1/r-\kappa\) plus terms that vanish with \(r\). The other traps supply the constant

\[
S(\mathbf k,\kappa)=\sum_{\mathbf R\ne0}e^{i\mathbf k\cdot\mathbf R}\,\frac{e^{-\kappa R}}{R}.
\]

So \(\psi\to1/r-\kappa+S\), while the isolated state behaves as \(1/r-\kappa_0\). For a trap of negligible range this ratio is a property of the trap and does not depend on energy. Equating the constants gives

\[
\kappa-\kappa_0=S(\mathbf k,\kappa).
\]

Let \(S_0\) and \(S_0'\) be \(S\) and \(\partial S/\partial\kappa\) at \(\kappa_0\), where \(S_0'=-\sum_{\mathbf R\neq0}e^{i\mathbf k\cdot\mathbf R}e^{-\kappa_0R}\). To second order \(\kappa-\kappa_0=S_0+S_0S_0'\). Inserting this into \(-(\kappa^2-\kappa_0^2)/2m\) gives the shift from the isolated level,

\[
\Delta E(\mathbf k)=-\frac{\kappa_0}{m}\left(S_0+S_0S_0'\right)-\frac{S_0^2}{2m}.
\]

The first-order term gives the direct hopping \(-\kappa_0e^{-\kappa_0R}/(mR)\). For the first three shells this is the leading part of \(t(\mathbf R)\) when \(\kappa_0L\gg1\). At \(\kappa_0L=4.4\), the value in (e), the solved hoppings are 0.99, 0.80 and 0.66 of it for (100), (110) and (111). For (200), two successive hops contribute at the same exponential order and must be added, as shown below. Define \(x=\kappa_0L\) and \(u=\kappa_0/(mL)\).

**Level at \(\mathbf k_B\).** The phase sums of (b) apply to \(S\) as well, so its leading term is \(-6e^{-2x}/(2L)=-3e^{-2x}/L\). Quadratic terms are of order \(e^{-4x}\). Therefore

\[
\Delta E(\mathbf k_B)\approx+3u\,e^{-2x}.
\]

**Band mean.** A zone average keeps only terms with total lattice vector zero. Thus \(\langle S_0\rangle=0\), but a hop to a neighbour and back survives. The six nearest neighbours give

\[
\langle S_0^2\rangle\approx\frac{6e^{-2x}}{L^2},\qquad
\langle S_0S_0'\rangle\approx-\frac{6e^{-2x}}{L},
\]

\[
\langle\Delta E\rangle\approx\frac{\kappa_0}{m}\frac{6e^{-2x}}{L}-\frac{3e^{-2x}}{mL^2}
=6u\,e^{-2x}\left(1-\frac1{2x}\right).
\]

The last step uses \(1/(mL^2)=u/x\). The mean is thus displaced at the same order as the level at \(\mathbf k_B\), and "error" needs a stated reference.

**Consistency with (b).** The difference \(E(\mathbf k_B)-t(\mathbf 0)\) should be \(-6t(200)\) to this order. The direct first-order part of \(t(200)\) is \(-\tfrac12ue^{-2x}\). Two successive (100) hops also reach (200): the product \(S_0S_0'\) contributes \(+ue^{-2x}\), and \(-S_0^2/2m\) contributes \(-ue^{-2x}/(2x)\). The sum is

\[
t(200)\approx\frac u2e^{-2x}\left(1-\frac1x\right).
\]

It is positive for \(x\gg1\), although the direct hopping is negative. Now \(-6t(200)=ue^{-2x}(-3+3/x)\), which is the difference of the two shifts, \(3-6+3/x\) in units of \(ue^{-2x}\).

At \(\Gamma\) the leading shift is \(-6ue^{-x}\). In this model, moving to \(\mathbf k_B\) doubles the exponent of the error. In the lattice sum \(S_0\) at \(\mathbf k_B\), the ratio of the (220) term to the (200) term is \(\sqrt2\,e^{-(2\sqrt2-2)x}\) in magnitude. It is 0.04 for \(x=4.4\) but 0.6 for \(x=1\). At \(x=1\) the first three shells still cancel, but the leading formula for \(\Delta E(\mathbf k_B)\), which keeps only the (200) term of \(S_0\), gives a shift 23 % larger than the solution of the trap equation. This ratio describes the lattice sum, not the full hoppings in (b), which also include successive hops.

### (e) Numbers for SiO₂

With \(\hbar^2/2m=3.81/0.5=7.62\) eV Å², the decay constant is \(\kappa_0=\sqrt{1.5/7.62}=0.444\) Å⁻¹, so \(x=4.437\). Since the depth is \(\kappa_0^2/2m\), \(u\) equals twice the depth divided by \(x\): \(3.0/4.437=0.676\) eV.

First order gives \(t_1\approx-0.676\,e^{-4.437}=-0.0080\) eV. Solving the trap equation over the zone gives \(t_1=-0.007928\), \(t_2=-0.000723\) and \(t_3=-0.000119\) eV. The first three shells at \(\Gamma\) therefore contribute

\[
6t_1+12t_2+8t_3=-0.04757-0.00868-0.00095=-0.0572\ \text{eV}
\]

relative to the band mean. With all shells included, the \(\Gamma\) level lies 0.0568 eV below the mean and 0.0563 eV below the isolated level.

At \(\mathbf k_B\) the leading formula gives \(3(0.676)e^{-8.874}=0.00028\) eV above the isolated level; the solved value is 0.00027 eV. The band mean lies 0.00051 eV above the isolated level, against 0.00050 eV from the formula. Relative to the mean, the \(\mathbf k_B\) level is low by 0.00024 eV, which is almost entirely \(-6t(200)\). The solved \(t(200)\), \(+4.05\times10^{-5}\) eV, confirms the positive sign. Its leading formula gives \(3.7\times10^{-5}\) eV, about 10 % low; it keeps only terms of order \(e^{-2x}\). At \(x=9\) the two agree to 0.4 %.

Measured from the isolated level, the \(\Gamma\) error is 205 times the \(\mathbf k_B\) error. With the trap held fixed, \(\Gamma\) sampling would need \(L=20.1\) Å, or 8.2 times as many atoms, to match it. The near-doubling follows from the formulas: in a cell of side \(2L\) the leading \(\Gamma\) shift is \(-6(u/2)e^{-2x}=-3ue^{-2x}\), equal in size and opposite in sign to the leading shift at \(\mathbf k_B\) in the original cell. The solved shifts here, \(-0.00029\) and \(+0.00027\) eV, differ in size by 7 %.

**Comparison with a real oxide.** The trap depth and mass are rough values for an electron trap in SiO₂, and a 10 Å (1 nm) cell holds about 66 atoms at a rough density of 2.2 g/cm³. The conduction-band minimum of SiO₂ is a single valley, so the tail has no intervalley oscillations, but a single valley need not have an isotropic mass. In the trap model, equal off-diagonal mass components of 2 % move the shift at \(\mathbf k_B\) from \(+0.00027\) to \(-0.00051\) eV, while the four-point average of Variation 1 stays at \(+0.00027\) eV. However, the decay length \(1/\kappa_0=2.25\) Å is comparable to the distances between atoms, so the effective-mass description is only rough and the energies above are illustrative. Three further assumptions also need care.

- With a rough gap of 9 eV, a two-band dispersion in which coupling to the valence band supplies the whole inverse mass multiplies \(\kappa_0\) by \(\sqrt{1-1.5/9}=0.913\). The slower decay multiplies the exponential in \(t_1\) by 1.47. The size of this effect depends on the band model: if the free-electron kinetic energy is kept in both bands, at the same mass, the two factors are 0.98 and 1.11.
- A glass network has no cubic symmetry, the subject of Variation 1.
- The largest of these three effects is electrostatic. A neutral trap that has captured an electron is charged and interacts with its images and the compensating background. For a point charge in a cubic cell this energy has magnitude \(\alpha e^2/(2\varepsilon L)\) in Gaussian form, with \(\alpha=2.837\). With \(e^2=14.4\) eV Å and relative permittivity 3.9, it is \(2.837\times14.4/(2\times3.9\times10)=0.52\) eV. If only the electrons screen, with permittivity 2.1, it is 0.97 eV.

This last energy is a correction to the total energy, not a band dispersion, and the choice of \(\mathbf k\) does not remove it. The one-electron level is exposed as well. For a point charge, the images and background produce a potential energy at the trap site of magnitude \(\alpha e^2/(\varepsilon L)\), twice the energy above: 1.05 eV or 1.95 eV for the two permittivities, comparable to the trap depth. A small hopping error at \(\mathbf k_B\) therefore does not show that a charged-defect energy has converged with cell size. Lattice relaxation around the trapped electron, whose energy can also reach the electronvolt scale, and alignment of the band edges are outside the model as well.

## Variation 1: a defect without cubic symmetry

*Which of the cancellations in (a) survive if the hoppings within a shell differ?*

Hermiticity gives \(t(-\mathbf R)=t(\mathbf R)^*\), and time reversal allows real Wannier functions, so \(t(-\mathbf R)=t(\mathbf R)\). Each pair \(\pm\mathbf R\) contributes \(2t(\mathbf R)\cos(\mathbf k\cdot\mathbf R)\). At \(\mathbf k_B\) the phase is \((n_1+n_2+n_3)\pi/2\). For (100) and (111) the index sum is odd for every choice of signs, so each pair vanishes by itself. For (110) the phase is \(\pi\) along one face diagonal and zero along the other. What remains is

\[
2\sum_{\text{faces}}\left[t(1,\bar1,0)-t(1,1,0)\right],
\]

where the sum runs over the three pairs of axes. This vanishes if a symmetry makes the two diagonals of each face equal. Cubic symmetry does so, but mirror planes normal to the three axes would be enough.

Suppose they differ by ±10 % from their mean, with the same sign on all three faces. The residue is \(2\times3\times0.20\times0.000723=0.00087\) eV, about three times the symmetric error at \(\mathbf k_B\).

The remedy is to average over the eight points \((\pm\tfrac14,\pm\tfrac14,\pm\tfrac14)\). For a given face diagonal, half of them have cosine \(+1\) and half \(-1\), so the residue cancels. Since \(E(-\mathbf k)=E(\mathbf k)\), four points, one from each pair \(\pm\mathbf k\), are sufficient.

## Variation 2: a trap with a finite core

*How do the errors change if the trap has an effective range \(\rho\), at fixed depth?*

The constant term near the trap now depends on energy. In the effective-range approximation it is \(-1/a-\rho\kappa^2/2\), where \(a\) is the scattering length. The isolated state obeys \(-\kappa_0=-1/a-\rho\kappa_0^2/2\), and the array obeys \(-\kappa+S=-1/a-\rho\kappa^2/2\). Subtracting the second from the first,

\[
\kappa-\kappa_0-\frac\rho2(\kappa^2-\kappa_0^2)=S(\mathbf k,\kappa).
\]

For small shifts \(\kappa^2-\kappa_0^2\approx2\kappa_0(\kappa-\kappa_0)\), so

\[
\kappa-\kappa_0\approx\frac{S_0}{1-\rho\kappa_0}.
\]

Every first-order hopping is multiplied by the same factor \(1/(1-\rho\kappa_0)\), which exceeds 1 for \(0<\rho\kappa_0<1\). In effective-range theory this is also the factor by which the squared tail amplitude of the normalized isolated state exceeds its zero-range value. The phases are untouched, so the three shells still cancel.

Take as the core a separable attraction with form factor \(e^{-q^2w^2/2}\) and width \(w=0.5\) Å. Matching the tail amplitude of the isolated state gives \(\rho=0.925\) Å. This is the value at the bound level; the effective range defined at zero energy is slightly larger, 0.953 Å. The factor is then \(1/(1-0.925\times0.4437)=1.70\). A plane-wave solution for this trap in the same supercell gives shifts of \(-0.0916\) eV at \(\Gamma\) and \(+0.00047\) eV at \(\mathbf k_B\). These are 1.63 and 1.70 times the zero-range values. The linear formula is accurate at \(\mathbf k_B\), where the shift is tiny, and overestimates the enlargement at \(\Gamma\), where the shift is some 200 times larger. The remaining values are listed in the numerical output.

## Computed results

```
trap depth                         1.50 eV
effective mass                     0.50 electron masses
supercell side L                   10.0 angstrom
atoms in cell at 2.2 g/cm3       66
decay constant kappa0              0.4437 1/angstrom
kappa0 L                           4.437
shell: members, phase sum at Gamma, at quarter point, t in eV
  (1, 0, 0):  6,   6,   0, -7.928e-03
  (1, 1, 0): 12,  12,   0, -7.234e-04
  (1, 1, 1):  8,   8,   0, -1.193e-04
  (2, 0, 0):  6,   6,  -6, +4.052e-05
  (2, 1, 0): 24,  24,   0, +6.316e-06
  (2, 1, 1): 24,  24,   0, +1.410e-06
  (2, 2, 0): 12,  12,  12, +6.418e-07
  (2, 2, 2):  8,   8,  -8, +2.083e-08
level shifts from the isolated trap level:
  Gamma point                      -0.056255 eV
  quarter point                    +0.000274 eV
  band mean                        +0.000510 eV
Gamma minus band mean              -0.056765 eV
quarter minus band mean            -0.000236 eV
-6 t(200)                          -0.000243 eV
12 t(220)                          +0.000008 eV
-8 t(222)                          -0.000000 eV
|Gamma shift / quarter shift|      205
L for Gamma to match quarter point 20.1 angstrom
atom-number ratio of those cells   8.2
solved/asymptotic at kappa0 L =    9.0
  t(100), t(200)                   1.0000, 1.0035
  quarter shift, mean shift        0.9992, 1.0008
neglected effects:
  core width, effective range      0.50, 0.925 angstrom
  finite core, Gamma shift         -0.091610 eV
  finite core, quarter shift       +0.000466 eV
  rough SiO2 gap                   9.0 eV
  two-band tail, factor on t(100)  1.47
  face diagonals unequal by +-     10 %
  residue from unequal diagonals   0.000868 eV
  Madelung constant                2.8373
  image energy, permittivity 3.9    0.524 eV
  image energy, permittivity 2.1    0.973 eV
```
